# Schep correction to the resistance of an interface between diffusive conductors: a numerical check

```python
"""
Resistance of an interface between two mode-randomising conductors:
    R = (h/2e^2) * [ 1/T - (1/N_L + 1/N_R)/2 ]
T        total transmission per spin, summed over all pairs of modes
N_L, N_R numbers of modes per spin in the left and right conductor
For a flat contact T and N are taken per area, and R becomes a contact
resistivity. A scrambling slab with N modes and transmission tau per mode
has the resistance (1/tau - 1)/N in units of h/2e^2.
Example: model silicide on n-type Si(111). Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(7)


# ---------- composition of scatterers (probabilities or amplitudes) ----------
def series(a, b):
    """Each scatterer: (r, t, rp, tp); r, t for incidence from the left,
    rp, tp for incidence from the right. All internal reflections summed."""
    r1, t1, rp1, tp1 = a
    r2, t2, rp2, tp2 = b
    one = np.eye(r2.shape[0])
    right = np.linalg.solve(one - rp1 @ r2, t1)
    left = np.linalg.solve(one - r2 @ rp1, tp2)
    return (r1 + tp1 @ r2 @ right, t2 @ right,
            rp2 + t2 @ rp1 @ left, tp1 @ left)


def scrambling_slab(n, tau):
    even = np.ones((n, n)) / n
    return ((1 - tau) * even, tau * even, (1 - tau) * even, tau * even)


def haar(n):
    z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    q, r = np.linalg.qr(z)
    d = np.diag(r)
    return q * (d / abs(d))


def coherent_slab(n, tau):
    u1, u2, u3, u4 = (haar(n) for _ in range(4))
    rho, amp = np.sqrt(1 - tau), 1j * np.sqrt(tau)
    return (rho * u1 @ u3, amp * u2 @ u3, rho * u2 @ u4, amp * u1 @ u4)


def schep(total, n_left, n_right):
    return 1 / total - 0.5 * (1 / n_left + 1 / n_right)


nl, nr, tau_l, tau_r = 40, 24, 0.6, 0.5
h = rng.normal(size=(nl + nr,) * 2) + 1j * rng.normal(size=(nl + nr,) * 2)
h = (h + h.conj().T) / (2 * np.sqrt(nl + nr))
profile = np.linspace(0.3, 1.7, nl + nr)
smat = expm(1j * profile[:, None] * h * profile[None, :])
wave_contact = (smat[:nl, :nl], smat[nl:, :nl], smat[nl:, nl:], smat[:nl, nl:])
prob_contact = tuple(abs(block)**2 for block in wave_contact)
t_contact = prob_contact[1].sum()
assert abs(t_contact - prob_contact[3].sum()) < 1e-9
r_contact = schep(t_contact, nl, nr)
r_slabs = (1 / tau_l - 1) / nl + (1 / tau_r - 1) / nr
r_ends = 0.5 / nl + 0.5 / nr
chain = series(series(scrambling_slab(nl, tau_l), prob_contact),
               scrambling_slab(nr, tau_r))
r_measured = 1 / chain[1].sum() - r_slabs - r_ends
assert abs(r_measured - r_contact) < 1e-10

samples = []
for _ in range(250):
    c = series(series(coherent_slab(nl, tau_l), wave_contact),
               coherent_slab(nr, tau_r))
    samples.append((abs(c[1])**2).sum())
t_coherent = np.mean(samples)
t_error = np.std(samples) / np.sqrt(len(samples))
t_predicted = 1 / (r_contact + r_slabs + r_ends)
# tolerance: sampling error plus finite-mode-number corrections
assert abs(t_coherent / t_predicted - 1) < 0.015

# two mode-selective contacts, with and without a scrambler between them
nsel = 10
tsel = np.diag([0.9] * 5 + [0.1] * 5)
selective = (np.eye(nsel) - tsel, tsel, np.eye(nsel) - tsel, tsel)
r_one = schep(tsel.sum(), nsel, nsel)
r_direct = schep(series(selective, selective)[1].sum(), nsel, nsel)
mixed = series(series(selective, scrambling_slab(nsel, 1.0)), selective)
r_mixed = schep(mixed[1].sum(), nsel, nsel)
assert abs(r_mixed - 2 * r_one) < 1e-10
assert r_direct < 0.8 * r_mixed

# ---------- half-space Boltzmann problem with isotropic scattering ----------
gauss_x, gauss_w = np.polynomial.legendre.leggauss(16)
cosine, weight = (gauss_x + 1) / 2, gauss_w / 2


def boltzmann_resistance(trans):
    """N * (drop from even reservoir to extrapolated bulk potential)/current;
    trans: transmission at each direction cosine. Even populations: 1/T-1/2."""
    n = len(cosine)
    mu = np.concatenate([cosine, -cosine])
    w = np.concatenate([weight, weight]) / 2
    a = (np.tile(w, (2 * n, 1)) - np.eye(2 * n)) / mu[:, None]
    val, vec = np.linalg.eig(a)
    decaying = np.argsort(val.real)[:n - 1]
    vec = vec[:, decaying].real
    refl = 1 - trans
    m = np.empty((n, n))
    m[:, 0] = 1 - refl
    m[:, 1:] = vec[:n] - refl[:, None] * vec[n:]
    # bulk solution: constant + x - mu, in units of the mean free path
    rhs = cosine + refl * cosine
    return np.linalg.solve(m, rhs)[0] / (4 / 3)


milne = 0.75 * 0 + boltzmann_resistance(np.ones(16)) * 4 / 3
hopf = 6 / np.pi**2 + quad(
    lambda y: 3 / y**2 - 1 / (1 - y / np.tan(y)), 1e-3, np.pi / 2)[0] / np.pi
hopf += 0.2 * 1e-3 / np.pi      # smooth integrand tends to 1/5 at zero
assert abs(milne - hopf) < 3e-4
assert abs(boltzmann_resistance(np.full(16, 0.01)) / 99.5 - 1) < 2e-3

# ---------- silicide on Si(111): inputs ----------
doping = 0.3                    # nm^-3
m_long, m_trans = 0.92, 0.19    # in free-electron masses
eps_r, mobility = 11.7, 60.0    # mobility in cm2/Vs
k_metal_fermi = 12.0            # nm^-1
lattice, temperature = 0.543, 300.0
nonparab = 0.5                  # 1/eV
c = sc.hbar**2 / sc.m_e / sc.e * 1e18         # hbar^2/m0 in eV nm^2
eps = eps_r * sc.epsilon_0 / sc.e * 1e-9      # 1/(V nm)
kt = sc.k * temperature / sc.e
unit = sc.h / (2 * sc.e**2) * 1e-14 * 1e10    # 1e-10 ohm cm2 times nm^-2

m_dos = (m_trans**2 * m_long)**(1 / 3)
m_perp = 1 / ((1 / 3) / m_long + (2 / 3) / m_trans)
m_radial = 2 * m_long / 3 + m_trans / 3       # shadow of tilted ellipsoid
k_center = 0.85 * 2 * np.pi / lattice * np.sqrt(2 / 3)
fermi = c * (3 * np.pi**2 * doping / 6)**(2 / 3) / (2 * m_dos)
modes_per_ev = 6 * np.sqrt(m_radial * m_trans) / (2 * np.pi * c)
n_si = modes_per_ev * fermi
n_metal = k_metal_fermi**2 / (4 * np.pi)

# mode count from the definition: shadow area of the Fermi ellipsoid
g = np.linspace(-2.2, 2.2, 151)
ku, kv, kz = np.meshgrid(g, g, g, indexing="ij", sparse=True)
along = np.sqrt(2 / 3) * ku + np.sqrt(1 / 3) * kz
energy = 0.5 * c * ((ku**2 + kv**2 + kz**2 - along**2) / m_trans
                    + along**2 / m_long)
shadow = (energy < fermi).any(axis=2).sum() * (g[1] - g[0])**2
n_counted = 6 * shadow / (4 * np.pi**2)
assert abs(n_counted / n_si - 1) < 0.02       # grid counting error

# ---------- transmission through the barrier ----------
def transmission(e_perp, k_met, potential, length):
    """Envelope wave; psi and psi'/mass continuous; metal mass is one."""
    d = length / len(potential)
    v_si = np.sqrt(2 * e_perp / (m_perp * c))
    psi = np.ones(np.broadcast(e_perp, k_met).shape, complex)
    flow = 1j * v_si * psi
    for v in potential[::-1]:
        q = np.sqrt(2 * m_perp * (e_perp - v) / c + 1e-14 + 0j)
        co, si = np.cos(q * d), np.sin(q * d)
        psi, flow = (co * psi - m_perp * si / q * flow,
                     q / m_perp * si * psi + co * flow)
    incident = 0.5 * (psi + flow / (1j * k_met))
    return v_si / (k_met * abs(incident)**2)


def depletion(top, image=False, slices=200):
    width = np.sqrt(2 * eps * top / doping)
    x = (np.arange(slices) + 0.5) * width / slices
    v = top * (1 - x / width)**2
    if image:
        strength = 1 / (16 * np.pi * eps)
        v = v - strength * (1 / (x + 0.1) - 1 / (width + 0.1))
    return v, width


def screened(top, slices=300):
    """Band bending with the degenerate electron tail (Thomas-Fermi)."""
    v = np.geomspace(top, 1e-4 * top, 4000)
    inside = np.clip(1 - v / fermi, 0, None)
    charge = v - 0.4 * fermi * (1 - inside**2.5)
    slope = np.sqrt(2 * doping / eps * charge)
    x = cumulative_trapezoid(1 / slope, top - v, initial=0)
    mid = (np.arange(slices) + 0.5) * x[-1] / slices
    return np.interp(mid, x, v), x[-1]


angles = 2 * np.pi * (np.arange(12) + 0.5) / 12


def contact(e, level, barrier):
    """Modes per area and transmission at each direction cosine, at energy e
    above the band edge, for a Fermi level 'level' above the band edge."""
    lateral = e * (1 - cosine**2)[:, None]
    qu = k_center + np.sqrt(2 * m_radial * lateral / c) * np.cos(angles)
    qv = np.sqrt(2 * m_trans * lateral / c) * np.sin(angles)
    k2 = k_metal_fermi**2 + 2 * (e - level) / c - qu**2 - qv**2
    assert k2.min() > 0          # metal has a mode for every silicon mode
    tr = transmission(e * cosine[:, None]**2, np.sqrt(k2), *barrier)
    assert tr.max() < 1 + 1e-8
    return modes_per_ev * e, tr.mean(axis=1)


def total(n, tr):
    return n * np.sum(2 * cosine * weight * tr)


def resistivity(t, n):
    return unit * schep(t, n_metal, n)


# transmission test by direct integration of the wave equation
phi = 0.30
top = phi + fermi
bar, width = depletion(top)
e_test, k_test = 0.6 * fermi, 8.5
v_test = np.sqrt(2 * e_test / (m_perp * c))
sol = solve_ivp(
    lambda x, y: [m_perp * y[1],
                  -2 / c * (e_test - top * (1 - x / width)**2) * y[0]],
    (width, 0), np.array([1, 1j * v_test], complex), rtol=1e-9, atol=1e-11)
amp = 0.5 * (sol.y[0, -1] + sol.y[1, -1] / (1j * k_test))
t_ode = v_test / (k_test * abs(amp)**2)
t_slices = float(transmission(np.array(e_test), np.array(k_test), bar, width))
assert abs(t_slices / t_ode - 1) < 1e-3

table = []
for p in (0.60, 0.30, 0.10):
    n, tr = contact(fermi, fermi, depletion(p + fermi))
    t = total(n, tr)
    table.append((p, t / n, unit / t, resistivity(t, n)))
n, tr = contact(fermi, fermi, (bar, width))
t_main = total(n, tr)
rho = resistivity(t_main, n)
rho_bare = unit / t_main
rho_limit = unit * 0.5 * (1 / n_si - 1 / n_metal)
assert rho > rho_limit > 0

# ---------- neglected effects, same contact ----------
rho_boltz = unit * (boltzmann_resistance(tr) / n_si - 0.5 / n_metal)
rho_image = resistivity(total(*contact(fermi, fermi,
                                       depletion(top, True))), n_si)
rho_tail = resistivity(total(*contact(fermi, fermi, screened(top))), n_si)


def density(level):
    f = lambda y: 2 * y * y / (np.exp((y * y - level) / kt) + 1)
    pref = 6 / (2 * np.pi**2) * (2 * m_dos / c)**1.5
    return pref * quad(f, 0, np.sqrt(fermi + 30 * kt))[0]


level = brentq(lambda z: density(z) - doping, 0.02, 2 * fermi)
gx, gw = np.polynomial.legendre.leggauss(48)
e_max = level + 12 * kt
e_grid, e_w = (gx + 1) * e_max / 2, gw * e_max / 2
thermal = e_w / (4 * kt * np.cosh((e_grid - level) / (2 * kt))**2)
warm_bar = depletion(phi + level)
pairs = [contact(e, level, warm_bar) for e in e_grid]
n_warm = sum(w * a[0] for w, a in zip(thermal, pairs))
t_warm = sum(w * total(*a) for w, a in zip(thermal, pairs))
n_closed = modes_per_ev * kt * np.log1p(np.exp(level / kt))
assert abs(n_warm / n_closed - 1) < 1e-3
rho_warm = resistivity(t_warm, n_warm)

sigma = doping * 1e27 * sc.e * mobility * 1e-4            # S/m
path = sigma * sc.h / (2 * sc.e**2) / (n_si * 1e18) * 1e9  # nm
equal_length = rho * 1e-14 * sigma * 1e9                   # nm of silicon

# ---------- output ----------
print("SCRAMBLING TESTS (resistances in h/2e^2)")
print(f"modes left, right: {nl}, {nr}; slab tau: {tau_l}, {tau_r}")
print(f"contact total transmission: {t_contact:.4f}")
print(f"contact resistance, formula: {r_contact:.6f}")
print(f"contact resistance, from chain: {r_measured:.6f}")
print(f"chain transmission, predicted: {t_predicted:.4f}")
print(f"chain transmission, coherent mean: {t_coherent:.4f}"
      f" +- {t_error:.4f} ({len(samples)} samples)")
print(f"selective contact ({nsel} modes, half 0.9, half 0.1): {r_one:.4f}")
print(f"two in direct series: {r_direct:.4f}")
print(f"two with scrambler between: {r_mixed:.4f}")
print(f"Milne length / mean free path: {milne:.4f} (integral {hopf:.4f})")
print(f"open contact, Boltzmann N*R: {milne * 0.75:.4f} (even: 0.5)")
print("SILICIDE ON n-Si(111): INPUTS")
print(f"doping: {doping * 1e21:.1e} cm^-3; permittivity: {eps_r}")
print(f"masses long., transv.: {m_long}, {m_trans} m0")
print(f"metal Fermi wavevector: {k_metal_fermi:.1f} nm^-1")
print(f"mobility: {mobility:.0f} cm2/Vs; lattice: {lattice} nm")
print("INTERMEDIATE VALUES")
print(f"mass along normal: {m_perp:.4f} m0; radial: {m_radial:.4f} m0")
print(f"density-of-states mass per valley: {m_dos:.4f} m0")
print(f"valley lateral wavevector: {k_center:.3f} nm^-1")
print(f"Fermi energy in Si: {fermi:.4f} eV")
print(f"Si modes per spin: {n_si:.4f} nm^-2 (counted {n_counted:.4f})")
print(f"metal modes per spin: {n_metal:.3f} nm^-2")
print(f"barrier: {phi:.2f} eV; depletion width: {width:.3f} nm")
print(f"peak field: {2 * top / width * 10:.2f} MV/cm")
print(f"one-mode transmission: slices {t_slices:.5f}, ODE {t_ode:.5f}")
print(f"T at grazing, normal nodes: {tr[0]:.4f}, {tr[-1]:.4f}")
print(f"total transmission per spin: {t_main:.4f} nm^-2")
print("RESULTS (contact resistivity in 1e-10 ohm cm2)")
print(f"h/2e^2: {sc.h / (2 * sc.e**2):.2f} ohm")
print(f"1/T term: {rho_bare:.3f}")
print(f"Si half term: {unit * 0.5 / n_si:.3f}")
print(f"metal half term: {unit * 0.5 / n_metal:.4f}")
print(f"corrected: {rho:.3f}; reduction: {100 * (1 - rho / rho_bare):.1f} %")
print(f"corrected, in atomic units of resistance*area: "
      f"{2 * np.pi / 2 * schep(t_main, n_metal, n_si) / (sc.value('Bohr radius') * 1e9)**2:.1f}")
print(f"lower limit for even populations, all Si modes open: {rho_limit:.3f}"
      f" (uncorrected {unit / n_si:.3f})")
for p, mean, bare, corr in table:
    print(f"barrier {p:.2f} eV: mean T {mean:.4f}, 1/T term {bare:.3f},"
          f" corrected {corr:.3f}")
print("NEGLECTED EFFECTS (resistivity in 1e-10 ohm cm2)")
print(f"isotropic scattering in Si: {rho_boltz:.3f}"
      f" ({100 * (rho_boltz / rho - 1):+.1f} %)")
print(f"at {temperature:.0f} K: {rho_warm:.3f}"
      f" ({100 * (rho_warm / rho - 1):+.1f} %), Fermi level {level:.4f} eV")
print(f"image force: {rho_image:.3f} ({100 * (rho_image / rho - 1):+.1f} %)")
print(f"screening tail: {rho_tail:.3f} ({100 * (rho_tail / rho - 1):+.1f} %)")
print(f"velocity loss, non-parabolicity {nonparab}/eV: "
      f"{100 * (1 - 1 / (1 + 2 * nonparab * fermi)):.0f} %")
print(f"mean dopant spacing: {doping**(-1 / 3):.2f} nm")
print(f"Si backscattering length: {path:.2f} nm")
print(f"Si length of equal resistance: {equal_length:.1f} nm")
print("tests ok")
```

It prints:

```
SCRAMBLING TESTS (resistances in h/2e^2)
modes left, right: 40, 24; slab tau: 0.6, 0.5
contact total transmission: 10.2514
contact resistance, formula: 0.064214
contact resistance, from chain: 0.064214
chain transmission, predicted: 6.4151
chain transmission, coherent mean: 6.4411 +- 0.0165 (250 samples)
selective contact (10 modes, half 0.9, half 0.1): 0.1000
two in direct series: 0.1297
two with scrambler between: 0.2000
Milne length / mean free path: 0.7104 (integral 0.7104)
open contact, Boltzmann N*R: 0.5328 (even: 0.5)
SILICIDE ON n-Si(111): INPUTS
doping: 3.0e+20 cm^-3; permittivity: 11.7
masses long., transv.: 0.92, 0.19 m0
metal Fermi wavevector: 12.0 nm^-1
mobility: 60 cm2/Vs; lattice: 0.543 nm
INTERMEDIATE VALUES
mass along normal: 0.2583 m0; radial: 0.6767 m0
density-of-states mass per valley: 0.3214 m0
valley lateral wavevector: 8.031 nm^-1
Fermi energy in Si: 0.1540 eV
Si modes per spin: 0.6918 nm^-2 (counted 0.6903)
metal modes per spin: 11.459 nm^-2
barrier: 0.30 eV; depletion width: 1.399 nm
peak field: 6.49 MV/cm
one-mode transmission: slices 0.41786, ODE 0.41786
T at grazing, normal nodes: 0.0032, 0.5194
total transmission per spin: 0.2450 nm^-2
RESULTS (contact resistivity in 1e-10 ohm cm2)
h/2e^2: 12906.40 ohm
1/T term: 5.268
Si half term: 0.933
metal half term: 0.0563
corrected: 4.279; reduction: 18.8 %
corrected, in atomic units of resistance*area: 3719.7
lower limit for even populations, all Si modes open: 0.876 (uncorrected 1.866)
barrier 0.60 eV: mean T 0.1119, 1/T term 16.664, corrected 15.675
barrier 0.30 eV: mean T 0.3541, 1/T term 5.268, corrected 4.279
barrier 0.10 eV: mean T 0.5621, 1/T term 3.319, corrected 2.330
NEGLECTED EFFECTS (resistivity in 1e-10 ohm cm2)
isotropic scattering in Si: 4.158 (-2.8 %)
at 300 K: 4.213 (-1.6 %), Fermi level 0.1502 eV
image force: 3.449 (-19.4 %)
screening tail: 6.290 (+47.0 %)
velocity loss, non-parabolicity 0.5/eV: 13 %
mean dopant spacing: 1.49 nm
Si backscattering length: 5.38 nm
Si length of equal resistance: 12.3 nm
tests ok
```
